# Extra three-omega heater temperature rise from a thin oxide film: a program that tests the result

```python
# Result under test: an oxide film under a three-omega heater line raises the
# in-phase temperature amplitude of the line by  rise = P * d / (k_film * w).
# P: amplitude of the heating power per length at twice the current frequency
# d, k_film: film thickness and conductivity;  w: full width of the line
# The formula is compared with two-dimensional heat conduction.
import numpy as np
from scipy.integrate import quad, simpson
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import kv

# Given data (SI units)
P, d, k_film, w = 30.0, 200e-9, 1.3, 30e-6
# Rough typical values, used only to check the assumptions
c_film = 1.6e6                  # oxide heat capacity, J/(m^3 K)
k_sub, c_sub = 70.0, 1.5e6      # InP near 300 K
r_contact = 1e-8                # each face of the oxide, m^2 K/W
length, resistance = 1e-3, 5.0  # heater length (m) and resistance (ohm)
d_metal, c_metal = 200e-9, 2.5e6  # gold line
h_air = 10.0                    # air convection at a large surface, W/(m^2 K)
f_main = 1000.0                 # current frequency, Hz

flux = P / w
film_resistance = d / k_film
rise = P * d / (k_film * w)

# Heating power of a sinusoidal current: mean, peak and second harmonic
current_peak = np.sqrt(2 * P * length / resistance)
phase = 2 * np.pi * np.arange(2000) / 2000
power = (current_peak * np.cos(phase))**2 * resistance / length
power_mean = power.mean()
power_second = 2 * np.mean(power * np.cos(2 * phase))
assert abs(power_second / power_mean - 1) < 1e-10
assert abs(power.max() / power_second - 2) < 1e-10


def average_rise(impedance, width):
    """Width-averaged rise for uniform heating, from the cosine transform."""
    u = np.linspace(1e-6, 1500.0, 300001)
    lam = 2 * u / width
    weight = np.sinc(u / np.pi)**2
    return P / np.pi * simpson(weight * impedance(lam), x=lam)


def bare(lam, f):
    return 1 / (k_sub * np.sqrt(lam**2 + 4j * np.pi * f * c_sub / k_sub))


def covered(lam, f, r_lower=0.0, r_upper=0.0):
    below = bare(lam, f) + r_lower
    q = np.sqrt(lam**2 + 4j * np.pi * f * c_film / k_film)
    th = np.tanh(q * d)
    return r_upper + (below + th / (k_film * q)) / (1 + below * k_film * q * th)


def on_sink(lam):
    return np.tanh(lam * d) / (k_film * lam)


# Finite-volume solution of the film on an ideal heat sink (half of the line)
dx, dz, nx, nz = 20e-9, 10e-9, 850, 20
n_heated = round(w / 2 / dx)
main_x = np.full(nx, 2.0)
main_x[[0, -1]] = 1.0
main_z = np.full(nz, 2.0)
main_z[0], main_z[-1] = 1.0, 3.0
lap_x = diags([-np.ones(nx - 1), main_x, -np.ones(nx - 1)], [-1, 0, 1])
lap_z = diags([-np.ones(nz - 1), main_z, -np.ones(nz - 1)], [-1, 0, 1])
matrix = (k_film * dz / dx * kron(lap_x, identity(nz))
          + k_film * dx / dz * kron(identity(nx), lap_z)).tocsc()
source = np.zeros((nx, nz))
source[:n_heated, 0] = flux * dx
field = spsolve(matrix, source.ravel()).reshape(nx, nz)
rise_grid = np.mean(field[:n_heated, 0]) + flux * dz / (2 * k_film)
rise_sink = average_rise(on_sink, w)
edge_grid, edge_integral = 1 - rise_grid / rise, 1 - rise_sink / rise
assert abs(edge_grid) < 0.01
# Five percent of a very small difference allows for the grid at the line edge
assert abs(edge_grid / edge_integral - 1) < 0.05

# Bare substrate: transform integral against a direct sum of line sources
q_sub = np.sqrt(4j * np.pi * f_main * c_sub / k_sub)


def pair(s):
    return 2 * (1 - s) * kv(0, q_sub * w * s)


direct = P / (np.pi * k_sub) * (quad(lambda s: pair(s).real, 0, 1)[0]
                                + 1j * quad(lambda s: pair(s).imag, 0, 1)[0])
bare_main = average_rise(lambda lam: bare(lam, f_main), w)
assert abs(bare_main / direct - 1) < 1e-3

# Extra rise of the complete layered structure at several frequencies
table = []
for f in (500.0, 1000.0, 5000.0):
    t_bare = average_rise(lambda lam: bare(lam, f), w)
    t_film = average_rise(lambda lam: covered(lam, f), w)
    extra = (t_film - t_bare).real
    assert abs(extra / rise - 1) < 0.02
    depth = np.sqrt(k_sub / c_sub / (4 * np.pi * f))
    table.append((f, depth, t_bare.real, t_film.real, extra))

# Contact resistance at both faces of the oxide
film_main = average_rise(lambda lam: covered(lam, f_main), w)
film_contact = average_rise(
    lambda lam: covered(lam, f_main, r_contact, r_contact), w)
contact_full = (film_contact - film_main).real
contact_simple = 2 * r_contact * flux
assert abs(contact_full / contact_simple - 1) < 0.03
k_apparent = P * d / (w * (rise + contact_simple))

# A line only two film thicknesses wide must break the simple formula
w_narrow = 2 * d
narrow_ratio = average_rise(on_sink, w_narrow) / (P * d / (k_film * w_narrow))
assert narrow_ratio < 0.85

# Sizes of other neglected effects
# air_loss covers only large-surface convection. Oscillating heat conduction
# into the air near the narrow line is far larger, about 0.09 % of the power.
depth_film = np.sqrt(k_film / c_film / (4 * np.pi * f_main))
storage = 4 * np.pi * f_main * c_metal * d_metal * w * abs(film_main) / P
air_loss = h_air * w * abs(film_main) / P
voltage_peak = current_peak * resistance
oxide_field = voltage_peak / d * 1e-8
assert depth_film > 10 * d
assert storage < 0.02 and air_loss < 1e-3 and oxide_field < 1.0

print(f"Power amplitude per length: {P:.1f} W/m")
print(f"Film thickness: {d*1e9:.0f} nm")
print(f"Film conductivity: {k_film:.2f} W/(m K)")
print(f"Line width: {w*1e6:.0f} um")
print(f"Heat flux: {flux:.3e} W/m^2")
print(f"Film resistance d/k: {film_resistance:.4e} m^2 K/W")
print(f"Gradient in film: {flux/k_film*1e-6:.4f} K/um")
print(f"Extra rise, simple formula: {rise:.4f} K = {rise*1e3:.1f} mK")
print(f"Rise if 30 W/m were the peak power: {rise/2:.4f} K")
print(f"Heater length: {length*1e3:.1f} mm, resistance: {resistance:.1f} ohm")
print(f"Current amplitude: {current_peak*1e3:.1f} mA")
print(f"Mean power per length: {power_mean:.3f} W/m")
print(f"Second-harmonic power amplitude: {power_second:.3f} W/m")
print(f"Peak power per length: {power.max():.3f} W/m")
print(f"InP conductivity (rough): {k_sub:.0f} W/(m K)")
print(f"InP heat capacity (rough): {c_sub*1e-6:.1f} MJ/(m^3 K)")
print(f"Oxide heat capacity (rough): {c_film*1e-6:.1f} MJ/(m^3 K)")
print(f"Film on ideal sink, grid: {rise_grid:.5f} K")
print(f"Film on ideal sink, integral: {rise_sink:.5f} K")
print(f"Edge loss, grid: {edge_grid*100:.3f} %")
print(f"Edge loss, integral: {edge_integral*100:.3f} %")
print(f"Bare InP at 1 kHz, line sources, in phase: {direct.real:.4f} K")
for f, depth, t_bare, t_film, extra in table:
    print(f"Current frequency {f:.0f} Hz: InP depth {depth*1e6:.1f} um")
    print(f"  in phase: bare {t_bare:.4f} K, with film {t_film:.4f} K")
    print(f"  extra {extra:.4f} K, off formula {(extra/rise-1)*100:.2f} %")
print(f"Penetration depth in oxide, 1 kHz: {depth_film*1e6:.2f} um")
print(f"Contact resistance per face (rough): {r_contact:.1e} m^2 K/W")
print(f"Contact rise, both faces, simple: {contact_simple:.4f} K")
print(f"Contact rise, both faces, layered: {contact_full:.4f} K")
print(f"Contact rise / film rise: {contact_simple/rise*100:.1f} %")
print(f"Film plus contacts: {rise+contact_simple:.4f} K")
print(f"Apparent conductivity with contacts: {k_apparent:.3f} W/(m K)")
print(f"Narrow line width: {w_narrow*1e9:.0f} nm")
print(f"Narrow line, true rise / simple formula: {narrow_ratio:.3f}")
print(f"Gold thickness: {d_metal*1e9:.0f} nm")
print(f"Gold heat capacity (rough): {c_metal*1e-6:.1f} MJ/(m^3 K)")
print(f"Heat stored in gold / power, 1 kHz: {storage*100:.2f} %")
print(f"Large-surface air convection coefficient (rough): {h_air:.0f} W/(m^2 K)")
print(f"Air loss / power, without conduction into air: {air_loss*100:.5f} %")
print(f"Heater voltage amplitude: {voltage_peak:.3f} V")
print(f"Largest oxide field: {oxide_field:.4f} MV/cm")
print("tests ok")
```

Running it gives:

```
Power amplitude per length: 30.0 W/m
Film thickness: 200 nm
Film conductivity: 1.30 W/(m K)
Line width: 30 um
Heat flux: 1.000e+06 W/m^2
Film resistance d/k: 1.5385e-07 m^2 K/W
Gradient in film: 0.7692 K/um
Extra rise, simple formula: 0.1538 K = 153.8 mK
Rise if 30 W/m were the peak power: 0.0769 K
Heater length: 1.0 mm, resistance: 5.0 ohm
Current amplitude: 109.5 mA
Mean power per length: 30.000 W/m
Second-harmonic power amplitude: 30.000 W/m
Peak power per length: 60.000 W/m
InP conductivity (rough): 70 W/(m K)
InP heat capacity (rough): 1.5 MJ/(m^3 K)
Oxide heat capacity (rough): 1.6 MJ/(m^3 K)
Film on ideal sink, grid: 0.15329 K
Film on ideal sink, integral: 0.15329 K
Edge loss, grid: 0.359 %
Edge loss, integral: 0.362 %
Bare InP at 1 kHz, line sources, in phase: 0.3182 K
Current frequency 500 Hz: InP depth 86.2 um
  in phase: bare 0.3649 K, with film 0.5177 K
  extra 0.1528 K, off formula -0.70 %
Current frequency 1000 Hz: InP depth 60.9 um
  in phase: bare 0.3182 K, with film 0.4708 K
  extra 0.1526 K, off formula -0.82 %
Current frequency 5000 Hz: InP depth 27.3 um
  in phase: bare 0.2124 K, with film 0.3641 K
  extra 0.1518 K, off formula -1.34 %
Penetration depth in oxide, 1 kHz: 8.04 um
Contact resistance per face (rough): 1.0e-08 m^2 K/W
Contact rise, both faces, simple: 0.0200 K
Contact rise, both faces, layered: 0.0199 K
Contact rise / film rise: 13.0 %
Film plus contacts: 0.1738 K
Apparent conductivity with contacts: 1.150 W/(m K)
Narrow line width: 400 nm
Narrow line, true rise / simple formula: 0.740
Gold thickness: 200 nm
Gold heat capacity (rough): 2.5 MJ/(m^3 K)
Heat stored in gold / power, 1 kHz: 0.30 %
Large-surface air convection coefficient (rough): 10 W/(m^2 K)
Air loss / power, without conduction into air: 0.00048 %
Heater voltage amplitude: 0.548 V
Largest oxide field: 0.0274 MV/cm
tests ok
```
